# How fast absorbed infrared power heats a silicon wafer for etching: a numerical check

```python
# Result under test: a silicon wafer absorbing areal power P heats initially at
#     rate = P / (n d c),
# close to 40 K/s for P = 5 W/cm2 and d = 775 micrometres.
# n: atoms per volume, d: thickness, c: heat capacity per atom (Debye model).
# The program also tests how this rate fixes the heating and desorption times
# of a thermal etch cycle, and compares them with the cooling time.
# Working units: cm, s, K, W, J; energies per atom in eV.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.linalg import expm
from scipy.optimize import brentq
from scipy.special import jn_zeros

EV = const.e                              # joule per eV
KB = const.k / const.e                    # eV/K
SIGMA = const.sigma * 1e-4                # W/(cm2 K4)

# Inputs: the stated case, and rough typical values for silicon
power = 5.0                               # absorbed, W/cm2
thickness = 775e-4                        # cm
radius = 15.0                             # cm
lattice = 5.43                            # angstrom
debye_temperature = 645.0                 # K
conductivity = 1.5                        # W/(cm K)
gap_energy = 1.12                         # eV
expansion = 2.6e-6                        # linear, 1/K
bulk_modulus = 98e9                       # Pa
T_wall, T_low, T_high = 300.0, 320.0, 480.0
barrier, attempt = 1.1, 1e13              # eV, 1/s: model etch product
site_density = 1e15                       # product molecules per cm2
chuck_conductance = 0.02                  # W/(cm2 K), rough, backside gas
gas_conductivity, gas_gap = 3e-4, 1.0     # W/(cm K), cm: still gas
carrier_lifetime = 1e-3                   # s, long-lived carriers
lamp_temperature = 2800.0                 # K

atom_density = 8 / (lattice * 1e-8)**3    # 1/cm3
areal_atoms = atom_density * thickness    # 1/cm2

nodes, weights = np.polynomial.legendre.leggauss(24)
nodes, weights = (nodes + 1) / 2, weights / 2


def oscillator_capacity(y):
    """Heat capacity of one oscillator in units of k_B."""
    return (y / 2 / np.sinh(y / 2))**2


def heat_capacity(T):
    """Debye heat capacity per atom, eV/K."""
    y = nodes * debye_temperature / T
    return 3 * KB * np.sum(weights * 3 * nodes**2 * oscillator_capacity(y))


def areal_capacity(T):
    """Heat capacity per wafer area, J/(cm2 K)."""
    return areal_atoms * heat_capacity(T) * EV


# Heat capacity: derivative of the phonon energy, and high-temperature series
def phonon_energy(T):
    cutoff = KB * debye_temperature
    integral = quad(lambda w: w**3 / np.expm1(w / (KB * T)), 0, cutoff,
                    epsabs=0, epsrel=1e-11)[0]
    return 9 * integral / cutoff**3


for T in (T_wall, T_high):
    slope = (phonon_energy(T + 0.5) - phonon_energy(T - 0.5)) / 1.0
    assert abs(slope / heat_capacity(T) - 1) < 1e-5
x = debye_temperature / T_wall
series = 3 * (1 - x**2 / 20 + x**4 / 560 - x**6 / 18144)
c_start = heat_capacity(T_wall)
# The first omitted term bounds the error of the alternating series
assert abs(series - c_start / KB) < 3 * x**8 / 633600
assert np.all(oscillator_capacity(np.linspace(0.01, 20, 500)) < 1)

C_start = areal_capacity(T_wall)
rate = power / C_start
rate_floor = power / (areal_atoms * 3 * KB * EV)
assert abs(rate / 40 - 1) < 0.05

# Conduction in the wafer: finite volumes for a slab (0) or a disc (1)
diffusivity = conductivity * thickness / C_start


def conduction_matrix(length, cells, geometry):
    edges = np.linspace(0, length, cells + 1)
    volumes = np.diff(edges**(geometry + 1)) / (geometry + 1)
    exchange = diffusivity * edges[1:-1]**geometry / (length / cells)
    matrix = np.zeros((cells, cells))
    for i, g in enumerate(exchange):
        matrix[i, i] -= g / volumes[i]
        matrix[i, i + 1] += g / volumes[i]
        matrix[i + 1, i + 1] -= g / volumes[i + 1]
        matrix[i + 1, i] += g / volumes[i + 1]
    return matrix


def slowest_decay(matrix):
    return -1 / np.sort(np.linalg.eigvals(matrix).real)[-2]


depth_time = thickness**2 / (np.pi**2 * diffusivity)
radial_time = radius**2 / (jn_zeros(1, 1)[0]**2 * diffusivity)
slab = conduction_matrix(thickness, 60, 0)
disc = conduction_matrix(radius, 150, 1)
assert abs(slowest_decay(slab) / depth_time - 1) < 2e-3
assert abs(slowest_decay(disc) / radial_time - 1) < 2e-3

# One-sided heating for 10 ms, starting from a uniform temperature
cells = len(slab)
source = np.zeros(cells)
source[0] = power * cells / C_start
augmented = np.zeros((cells + 1, cells + 1))
augmented[:cells, :cells] = slab
augmented[:cells, -1] = source
profile = expm(augmented * 0.010)[:cells, -1]
front_rate = (slab @ profile + source)[0]
face_difference = power * thickness / (2 * conductivity)
assert abs(front_rate / rate - 1) < 1e-3
# Cell centres lie half a cell inside the faces, an error of order 1/cells
assert abs((profile[0] - profile[-1]) / face_difference - 1) < 0.03


# Heat losses per wafer area, W/cm2
def radiation(T):
    return 2 * SIGMA * (T**4 - T_wall**4)


def still_gas(T):
    return 2 * gas_conductivity / gas_gap * (T - T_wall)


def chuck(T):
    return chuck_conductance * (T - T_wall)


def leg_time(T_start, T_end, absorbed, loss):
    return quad(lambda T: areal_capacity(T) / (absorbed - loss(T)),
                T_start, T_end, epsrel=1e-9)[0]


# Heating ramp with first-order desorption of the etch product
def ramp(absorbed):
    def equations(t, state):
        T = state[0]
        return [(absorbed - radiation(T)) / areal_capacity(T),
                -attempt * np.exp(-barrier / (KB * T))]

    def arrived(t, state):
        return state[0] - T_high
    arrived.terminal = True
    run = solve_ivp(equations, (0, 60), [T_low, 0.0], method="LSODA",
                    rtol=1e-8, atol=1e-10, events=arrived, dense_output=True)
    assert len(run.t_events[0]) == 1
    times = np.linspace(0, run.t_events[0][0], 20001)
    temperature, log_coverage = run.sol(times)
    flux = np.exp(log_coverage - barrier / (KB * temperature))
    t90, t10 = np.interp([-np.log(0.9), -np.log(0.1)], -log_coverage, times)
    return times[-1], temperature[np.argmax(flux)], t10 - t90, log_coverage[-1]


heat_time, peak_seen, removal_time, log_left = ramp(power)
assert abs(heat_time / leg_time(T_low, T_high, power, radiation) - 1) < 1e-5


def local_rate(T):
    return (power - radiation(T)) / areal_capacity(T)


def peak_condition(T):
    return (np.log(attempt * KB * T**2 / (barrier * local_rate(T)))
            - barrier / (KB * T))


peak = brentq(peak_condition, T_low, T_high)
assert abs(peak - peak_seen) < 0.2
width = KB * peak**2 / barrier
log_factor = np.log(np.log(10) / np.log(1 / 0.9))
removal_estimate = log_factor * width / local_rate(peak)
# The estimate is leading order in k_B T / barrier; corrections are a few times it
assert abs(removal_estimate / removal_time - 1) < 5 * KB * peak / barrier
removal_ratio = ramp(2 * power)[2] / removal_time
assert 0.45 < removal_ratio < 0.55
cold_lifetime = np.exp(barrier / (KB * T_low)) / attempt

# Cooling: closed forms with constant heat capacity bracket the full integral
cool_vacuum = leg_time(T_high, T_low, 0.0, radiation)
cool_gas = leg_time(T_high, T_low, 0.0, lambda T: radiation(T) + still_gas(T))
cool_chuck = leg_time(T_high, T_low, 0.0, chuck)
heat_chuck = leg_time(T_low, T_high, power, chuck)


def primitive(T):
    return (np.log((T - T_wall) / (T + T_wall)) / 4
            - np.arctan(T / T_wall) / 2) / T_wall**3


radiative_factor = (primitive(T_high) - primitive(T_low)) / (2 * SIGMA)
chuck_factor = np.log((T_high - T_wall) / (T_low - T_wall)) / chuck_conductance
C_low, C_high = areal_capacity(T_low), areal_capacity(T_high)
assert C_low * radiative_factor < cool_vacuum < C_high * radiative_factor
assert C_low * chuck_factor < cool_chuck < C_high * chuck_factor
assert cool_vacuum > cool_gas > cool_chuck > heat_chuck > heat_time

# Share of black-body lamp power carried by photons above the silicon gap
z = gap_energy / (KB * lamp_temperature)
lamp_share = 15 / np.pi**4 * quad(lambda u: u**3 / np.expm1(u), z, 100)[0]
m = np.arange(1, 40)
share_series = 15 / np.pi**4 * np.sum(
    np.exp(-m * z) * (z**3 / m + 3 * z**2 / m**2 + 6 * z / m**3 + 6 / m**4))
assert abs(lamp_share / share_series - 1) < 1e-7

# Small neglected effects
atom_volume = (lattice * 1e-10)**3 / 8
pressure_excess = (9 * expansion**2 * bulk_modulus * atom_volume * T_wall
                   / (c_start * EV))
desorption_cooling = site_density * barrier * EV / C_start
carrier_delay = rate * carrier_lifetime

print(f"Absorbed power: {power:.1f} W/cm2")
print(f"Wafer thickness: {thickness*1e4:.0f} micrometre")
print(f"Whole-wafer absorbed power: {power*np.pi*radius**2/1e3:.2f} kW")
print(f"Lattice constant (rough): {lattice:.2f} angstrom")
print(f"Debye temperature (rough): {debye_temperature:.0f} K")
print(f"Atom density: {atom_density:.3e} 1/cm3")
print(f"Atoms per wafer area: {areal_atoms:.3e} 1/cm2")
print(f"Power per atom: {power/EV/areal_atoms:.3e} eV/s")
print(f"Theta/T at 300 K: {x:.3f}")
print(f"Heat capacity at 300 K, series: {series:.3f} k_B/atom")
print(f"Heat capacity at 300 K, integral: {c_start/KB:.3f} k_B/atom")
print(f"Heat capacity at 300 K: {c_start:.3e} eV/K per atom")
print(f"Heat capacity at 480 K: {heat_capacity(T_high)/KB:.3f} k_B/atom")
print(f"Areal heat capacity at 300 K: {C_start:.4f} J/(cm2 K)")
print(f"INITIAL HEATING RATE: {rate:.1f} K/s")
print(f"Lower bound from c = 3 k_B: {rate_floor:.1f} K/s")
print(f"Thermal conductivity (rough): {conductivity:.1f} W/(cm K)")
print(f"Thermal diffusivity: {diffusivity:.3f} cm2/s")
print(f"Decay time through thickness: {depth_time*1e3:.2f} ms")
print(f"Face-to-face difference: {face_difference:.3f} K")
print(f"Decay time across radius: {radial_time:.1f} s")
print(f"Cycle: {T_low:.0f} to {T_high:.0f} K, walls {T_wall:.0f} K")
print(f"Heating time at initial rate: {(T_high-T_low)/rate:.2f} s")
print(f"Heating time, c(T) and black loss: {heat_time:.2f} s")
print(f"Black radiation loss at 480 K: {radiation(T_high):.3f} W/cm2")
print(f"Still-gas loss at 480 K: {still_gas(T_high):.3f} W/cm2")
print(f"Desorption barrier (model): {barrier:.2f} eV")
print(f"Attempt rate (model): {attempt:.1e} 1/s")
print(f"Product lifetime at 320 K: {cold_lifetime:.2e} s")
print(f"Desorption peak: {peak:.1f} K")
print(f"Heating rate at the peak: {local_rate(peak):.1f} K/s")
print(f"Width k_B Tp^2/E: {width:.1f} K")
print(f"Removal 90% to 10%, estimate: {removal_estimate:.2f} s")
print(f"Removal 90% to 10%, integrated: {removal_time:.2f} s")
print(f"Removal-time ratio, double power: {removal_ratio:.3f}")
print(f"Coverage left at 480 K: {np.exp(log_left):.1e}")
print(f"Cooling, black radiation only: {cool_vacuum:.0f} s")
print(f"Cooling, radiation and still gas: {cool_gas:.0f} s")
print(f"Chuck conductance (rough): {chuck_conductance:.3f} W/(cm2 K)")
print(f"Cooling on gas-cooled chuck, no radiation: {cool_chuck:.1f} s")
print(f"Heating with chuck gas left on, no radiation: {heat_chuck:.1f} s")
print(f"Chuck loss at 480 K: {chuck(T_high):.2f} W/cm2")
print(f"Excess of c_p over c_v: {pressure_excess*100:.2f} %")
print(f"Cooling by desorption heat: {desorption_cooling*1e3:.2f} mK")
print(f"Lag from 1 ms carrier lifetime: {carrier_delay*1e3:.0f} mK")
print(f"Lamp power above 1.12 eV, 2800 K: {lamp_share*100:.1f} %")
print(f"Incident power if only that counts: {power/lamp_share:.1f} W/cm2")
print("all assertions hold")
```

It prints:

```
Absorbed power: 5.0 W/cm2
Wafer thickness: 775 micrometre
Whole-wafer absorbed power: 3.53 kW
Lattice constant (rough): 5.43 angstrom
Debye temperature (rough): 645 K
Atom density: 4.997e+22 1/cm3
Atoms per wafer area: 3.873e+21 1/cm2
Power per atom: 8.059e-03 eV/s
Theta/T at 300 K: 2.150
Heat capacity at 300 K, series: 2.405 k_B/atom
Heat capacity at 300 K, integral: 2.407 k_B/atom
Heat capacity at 300 K: 2.074e-04 eV/K per atom
Heat capacity at 480 K: 2.746 k_B/atom
Areal heat capacity at 300 K: 0.1287 J/(cm2 K)
INITIAL HEATING RATE: 38.9 K/s
Lower bound from c = 3 k_B: 31.2 K/s
Thermal conductivity (rough): 1.5 W/(cm K)
Thermal diffusivity: 0.903 cm2/s
Decay time through thickness: 0.67 ms
Face-to-face difference: 0.129 K
Decay time across radius: 17.0 s
Cycle: 320 to 480 K, walls 300 K
Heating time at initial rate: 4.12 s
Heating time, c(T) and black loss: 4.72 s
Black radiation loss at 480 K: 0.510 W/cm2
Still-gas loss at 480 K: 0.108 W/cm2
Desorption barrier (model): 1.10 eV
Attempt rate (model): 1.0e+13 1/s
Product lifetime at 320 K: 2.11e+04 s
Desorption peak: 437.7 K
Heating rate at the peak: 32.4 K/s
Width k_B Tp^2/E: 15.0 K
Removal 90% to 10%, estimate: 1.43 s
Removal 90% to 10%, integrated: 1.26 s
Removal-time ratio, double power: 0.513
Coverage left at 480 K: 2.5e-07
Cooling, black radiation only: 177 s
Cooling, radiation and still gas: 130 s
Chuck conductance (rough): 0.020 W/(cm2 K)
Cooling on gas-cooled chuck, no radiation: 15.2 s
Heating with chuck gas left on, no radiation: 8.4 s
Chuck loss at 480 K: 3.60 W/cm2
Excess of c_p over c_v: 0.11 %
Cooling by desorption heat: 1.37 mK
Lag from 1 ms carrier lifetime: 39 mK
Lamp power above 1.12 eV, 2800 K: 29.6 %
Incident power if only that counts: 16.9 W/cm2
all assertions hold
```
